# Negative-ion confinement and the fall of electronegativity across a potential drop: a numerical check

```python
"""
Result under test: for Boltzmann electrons (Te) and negative ions (Tn),
the electronegativity a = n_neg/n_e falls from a0 to a1 over the potential drop
    V = ln(a0/a1) Te Tn/(Te - Tn)      (temperatures in eV, V in volts)
while the electron density changes by (a1/a0)**(1/(Te/Tn - 1)).
Also sized: limits of quasineutral ion flow, attachment outside the drop,
and loss of fast electrons to the wall. Oxygen parameters are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

Te, Tn = 3.0, 0.05             # eV
a0, a1 = 10.0, 0.1             # electronegativity at start and end
ne0 = 1.0e10                   # cm^-3
pressure_mTorr = 5.0
K_att = 3.0e-11                # cm^3/s, rough attachment coefficient
sigma_ion = 5.0e-15            # cm^2, rough ion-neutral cross section
outer_width = 0.2              # cm, region outside the drop


def drop_needed(start, end, te, tn):
    return np.log(start / end) * te * tn / (te - tn)


def electron_ratio(start, end, te, tn):
    return (end / start) ** (1.0 / (te / tn - 1.0))


def alpha(V):
    return a0 * np.exp(-V * (1 / Tn - 1 / Te))


V1 = drop_needed(a0, a1, Te, Tn)
ratio_e = electron_ratio(a0, a1, Te, Tn)

# Force balance integrated through two potential profiles; the end point is
# detected from the densities and the potential is then read off.
profiles = [
    (lambda x: 0.3 * x**2, lambda x: 0.6 * x),
    (lambda x: 0.15 * (1 - np.cos(np.pi * x)),
     lambda x: 0.15 * np.pi * np.sin(np.pi * x)),
]
V_ode = []
for potential, slope in profiles:
    def balance(x, n):
        return [-n[0] * slope(x) / Te, -n[1] * slope(x) / Tn]

    def reached(x, n):
        return n[1] / n[0] - a1
    reached.terminal = True
    sol = solve_ivp(balance, (0, 1), [1.0, a0], method="DOP853",
                    rtol=1e-10, atol=1e-13, max_step=0.01, events=reached)
    assert len(sol.t_events[0]) == 1
    V_found = potential(sol.t_events[0][0])
    V_ode.append(V_found)
    assert abs(V_found - V1) < 1e-6
    assert abs(sol.y_events[0][0][0] - ratio_e) < 1e-6


# Kinetic density: a Maxwellian source climbs a barrier U (in units of T);
# speed follows from energy conservation, density from flux continuity.
def maxwell(v):
    return np.exp(-v * v / 2) / np.sqrt(2 * np.pi)


def kinetic_density(U):
    vmin = np.sqrt(2 * U)
    value = quad(lambda v: 2 * maxwell(v) * v / np.sqrt(v + vmin),
                 vmin, vmin + 9, weight="alg", wvar=(-0.5, 0),
                 epsabs=1e-12, epsrel=1e-9)[0]
    return value


kin_e, kin_n = kinetic_density(V1 / Te), kinetic_density(V1 / Tn)
assert abs(kin_e / ratio_e - 1) < 1e-6
assert abs(a0 * kin_n / kin_e / a1 - 1) < 1e-5
barrier_flux = quad(lambda v: v * maxwell(v), np.sqrt(2 * V1 / Tn), 14,
                    epsabs=1e-13)[0]
assert abs(barrier_flux * np.sqrt(2 * np.pi) / np.exp(-V1 / Tn) - 1) < 1e-7


# Flux of cold positive ions falling freely through a quasineutral plasma.
def ion_flux(V):
    return (np.exp(-V / Te) + a0 * np.exp(-V / Tn)) * np.sqrt(V)


def stationary(V):
    a = alpha(V)
    return V - 0.5 * (1 + a) / (1 / Te + a / Tn)


V_max = brentq(stationary, 0.001, 0.1)
V_min = brentq(stationary, 0.1, 0.6)
direct_max = minimize_scalar(lambda V: -ion_flux(V), bounds=(0.001, 0.1),
                             method="bounded", options={"xatol": 1e-10}).x
direct_min = minimize_scalar(ion_flux, bounds=(0.1, 0.6),
                             method="bounded", options={"xatol": 1e-10}).x
assert abs(V_max - direct_max) < 1e-6
assert abs(V_min - direct_min) < 1e-6
assert V_max < V_min < V1
assert ion_flux(V_min) < ion_flux(V_max)

# Gaussian-unit lengths and speeds for the oxygen example.
erg_per_eV = const.e * 1e7
e_esu = const.e * const.c * 10
M_neg = 16 * const.atomic_mass * 1e3       # O-, g
M_pos = 32 * const.atomic_mass * 1e3       # O2+, g
m_e = const.m_e * 1e3
debye_e = np.sqrt(Te * erg_per_eV / (4 * np.pi * e_esu**2 * ne0))
debye_SI = np.sqrt(const.epsilon_0 * Te / (const.e * ne0 * 1e6)) * 100
assert abs(debye_e / debye_SI - 1) < 1e-6
p_cgs = pressure_mTorr * 1e-3 * const.torr * 10
n_gas = p_cgs / (Tn * erg_per_eV)
mfp = 1 / (n_gas * sigma_ion)

# Attachment outside the drop, balanced by one-way thermal fluxes.
# This assumes O- born at Tn. Attachment to O2 gives O- of about 1-2 eV, which
# cannot thermalise within outer_width and adds only about a fifth as much.
flux_speed = np.sqrt(Tn * erg_per_eV / (2 * np.pi * M_neg))
unit_flux = quad(lambda v: v * maxwell(v), 0, 12)[0]
assert abs(unit_flux * np.sqrt(Tn * erg_per_eV / M_neg) / flux_speed - 1) < 1e-7
att_rate = K_att * n_gas
extra_alpha = att_rate * outer_width / flux_speed
assert extra_alpha < a1
V_att = brentq(lambda V: alpha(V) + extra_alpha - a1, 0.1, 1.0)
ratio_att = np.exp(-V_att / Te)

# Electrons above the wall energy do not return: one-sided cut Maxwellian.
wall_eta = np.log(np.sqrt(M_pos / (2 * np.pi * m_e)))
electron_wall_flux = quad(lambda v: v * maxwell(v), np.sqrt(2 * wall_eta), 14)[0]
assert abs(electron_wall_flux / np.sqrt(m_e / M_pos) - 1) < 1e-6


def kept_fraction(eta):
    value = 0.5 + quad(maxwell, 0, np.sqrt(2 * eta))[0]
    assert abs(value - 0.5 * (1 + erf(np.sqrt(eta)))) < 1e-10
    return value


ratio_cut = ratio_e * kept_fraction(wall_eta) / kept_fraction(wall_eta + V1 / Te)

print(f"Electron temperature: {Te:.2f} eV")
print(f"Negative-ion temperature: {Tn:.3f} eV")
print(f"Temperature ratio: {Te/Tn:.1f}")
print(f"Electronegativity, start and end: {a0:.1f}, {a1:.1f}")
print(f"ln(a0/a1): {np.log(a0/a1):.4f}")
print(f"1/Tn - 1/Te: {1/Tn-1/Te:.4f} 1/eV")
print(f"Potential drop from formula: {V1:.5f} V")
print(f"Drop from force balance, profile 1: {V_ode[0]:.5f} V")
print(f"Drop from force balance, profile 2: {V_ode[1]:.5f} V")
print(f"Drop/Te and drop/Tn: {V1/Te:.5f}, {V1/Tn:.4f}")
print(f"Electron density ratio: {ratio_e:.5f}")
print(f"Electron density ratio, kinetic quadrature: {kin_e:.5f}")
print(f"Electron density fall: {100*(1-ratio_e):.2f} percent")
print(f"Negative-ion density ratio: {np.exp(-V1/Tn):.5f}")
print(f"Negative-ion ratio, kinetic quadrature: {kin_n:.5f}")
print(f"At exactly 0.23 V: electronegativity {alpha(0.23):.4f}")
print(f"At exactly 0.23 V: electron fall {100*(1-np.exp(-0.23/Te)):.2f} percent")
print("Profile: V (V), n_e (cm^-3), n_neg (cm^-3), electronegativity")
for V in [0.0, 0.05, 0.10, 0.15, 0.20, V1]:
    ne = ne0 * np.exp(-V / Te)
    nn = a0 * ne0 * np.exp(-V / Tn)
    print(f"  {V:.4f}  {ne:.3e}  {nn:.3e}  {nn/ne:.4f}")
print(f"Quasineutral positive-ion ratio: {ratio_e*(1+a1)/(1+a0):.4f}")
print(f"Free-fall flux maximum at: {V_max:.4f} V")
print(f"Electronegativity at flux maximum: {alpha(V_max):.3f}")
print(f"Free-fall flux minimum at: {V_min:.4f} V")
print(f"Flux minimum / flux maximum: {ion_flux(V_min)/ion_flux(V_max):.3f}")
for te, tn in [(3.0, 0.03), (3.0, 0.10), (2.0, 0.05), (5.0, 0.05)]:
    v = drop_needed(a0, a1, te, tn)
    fall = 100 * (1 - electron_ratio(a0, a1, te, tn))
    print(f"Te={te:.1f} eV, Tn={tn:.2f} eV: drop {v:.4f} V, n_e fall {fall:.2f} percent")
print(f"Gas pressure: {pressure_mTorr:.1f} mTorr")
print(f"Gas temperature: {Tn*const.e/const.k:.0f} K")
print(f"Gas density: {n_gas:.3e} cm^-3")
print(f"Ion-neutral cross section (rough): {sigma_ion:.1e} cm^2")
print(f"Ion mean free path: {mfp:.2f} cm")
print(f"Electron Debye length at start: {debye_e:.4f} cm")
print(f"Attachment coefficient (rough): {K_att:.1e} cm^3/s")
print(f"Attachment rate per electron: {att_rate:.3e} 1/s")
print(f"Outer region width: {outer_width:.2f} cm")
print(f"One-way thermal flux per density, O-: {flux_speed:.3e} cm/s")
print(f"Electronegativity added by attachment, if O- is born thermal: {extra_alpha:.4f}")
print(f"Outer electronegativity at original drop, thermal O-: {a1+extra_alpha:.4f}")
print(f"Drop needed with attachment, thermal O-: {V_att:.4f} V")
print(f"Electron fall with attachment, thermal O-: {100*(1-ratio_att):.2f} percent")
print(f"Wall drop / Te: {wall_eta:.3f}")
print(f"Electron fall with wall loss: {100*(1-ratio_cut):.3f} percent")
print(f"Change of fall by wall loss: {100*(ratio_e-ratio_cut):.4f} percentage points")
print("OK")
```

Printed output:

```
Electron temperature: 3.00 eV
Negative-ion temperature: 0.050 eV
Temperature ratio: 60.0
Electronegativity, start and end: 10.0, 0.1
ln(a0/a1): 4.6052
1/Tn - 1/Te: 19.6667 1/eV
Potential drop from formula: 0.23416 V
Drop from force balance, profile 1: 0.23416 V
Drop from force balance, profile 2: 0.23416 V
Drop/Te and drop/Tn: 0.07805, 4.6832
Electron density ratio: 0.92491
Electron density ratio, kinetic quadrature: 0.92491
Electron density fall: 7.51 percent
Negative-ion density ratio: 0.00925
Negative-ion ratio, kinetic quadrature: 0.00925
At exactly 0.23 V: electronegativity 0.1085
At exactly 0.23 V: electron fall 7.38 percent
Profile: V (V), n_e (cm^-3), n_neg (cm^-3), electronegativity
  0.0000  1.000e+10  1.000e+11  10.0000
  0.0500  9.835e+09  3.679e+10  3.7406
  0.1000  9.672e+09  1.353e+10  1.3992
  0.1500  9.512e+09  4.979e+09  0.5234
  0.2000  9.355e+09  1.832e+09  0.1958
  0.2342  9.249e+09  9.249e+08  0.1000
Quasineutral positive-ion ratio: 0.0925
Free-fall flux maximum at: 0.0294 V
Electronegativity at flux maximum: 5.613
Free-fall flux minimum at: 0.2335 V
Flux minimum / flux maximum: 0.439
Te=3.0 eV, Tn=0.03 eV: drop 0.1396 V, n_e fall 4.55 percent
Te=3.0 eV, Tn=0.10 eV: drop 0.4764 V, n_e fall 14.68 percent
Te=2.0 eV, Tn=0.05 eV: drop 0.2362 V, n_e fall 11.14 percent
Te=5.0 eV, Tn=0.05 eV: drop 0.2326 V, n_e fall 4.55 percent
Gas pressure: 5.0 mTorr
Gas temperature: 580 K
Gas density: 8.321e+13 cm^-3
Ion-neutral cross section (rough): 5.0e-15 cm^2
Ion mean free path: 2.40 cm
Electron Debye length at start: 0.0129 cm
Attachment coefficient (rough): 3.0e-11 cm^3/s
Attachment rate per electron: 2.496e+03 1/s
Outer region width: 0.20 cm
One-way thermal flux per density, O-: 2.191e+04 cm/s
Electronegativity added by attachment, if O- is born thermal: 0.0228
Outer electronegativity at original drop, thermal O-: 0.1228
Drop needed with attachment, thermal O-: 0.2473 V
Electron fall with attachment, thermal O-: 7.91 percent
Wall drop / Te: 4.568
Electron fall with wall loss: 7.518 percent
Change of fall by wall loss: 0.0095 percentage points
OK
```
